# Small-Angle Yukawa Scattering in the Momentum Approximation: a program that tests the result

```python
"""
Small-angle scattering by a repulsive Yukawa potential V = (C/r) exp(-r/a).
Result under test: theta = K1(b/a)/eps, with eps = E*a/C, where theta is the
centre-of-mass deflection, E the centre-of-mass energy, b the impact parameter.
The next term is -K1(2b/a)/eps**2. In tests, lengths are in a, energies in C/a.
Example: a Mn ion passing a Ga atom in GaN, in nm, eV and degrees.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import k0, k1

ZBL_WEIGHTS = np.array([0.1818, 0.5099, 0.2802, 0.02817])
ZBL_RATES = np.array([3.2, 0.9423, 0.4029, 0.2016])


def yukawa(x):
    return np.exp(-x)


def zbl(x):
    return sum(c * np.exp(-d * x) for c, d in zip(ZBL_WEIGHTS, ZBL_RATES))


def radius_from_s(s, eps, screening):
    """Solve r*sqrt(1-V/E) = s; s = b gives the turning point."""
    def equation(x):
        return x * x - x * screening(x) / eps - s * s
    return brentq(equation, s, s + 1 / eps, xtol=1e-14, rtol=1e-14)


def orbit_angle(beta, eps, screening=yukawa, nodes=2000):
    """Exact classical deflection from the orbit integral, u = r0/r = sin(q)."""
    x0 = radius_from_s(beta, eps, screening)
    q = (np.arange(nodes) + 0.5) * np.pi / (2 * nodes)
    u = np.sin(q)
    radial = 1 - screening(x0 / u) * u / (eps * x0) - (beta * u / x0)**2
    integral = np.sum(np.cos(q) / np.sqrt(radial)) * np.pi / (2 * nodes)
    return np.pi - 2 * beta / x0 * integral


def fixed_limit_angle(beta, eps):
    """Deflection from 2b * integral of (d ln n/ds)/sqrt(s^2-b^2)."""
    def integrand(t):
        s = beta * np.cosh(t)
        x = radius_from_s(s, eps, yukawa)
        ratio = np.exp(-x) / (eps * x)
        n = np.sqrt(1 - ratio)
        slope = ratio * (1 + 1 / x) / (2 * n**2)
        return slope / (n * (1 + x * slope))
    return 2 * beta * quad(integrand, 0, np.arccosh(40 / beta),
                           epsabs=1e-10, epsrel=1e-9, limit=200)[0]


def lab_collision(m1, m2, energy, beta):
    """Integrate both particles in the laboratory frame."""
    speed = np.sqrt(2 * energy / m1)

    def motion(_, y):
        d = y[0:2] - y[2:4]
        r = np.hypot(d[0], d[1])
        force = np.exp(-r) * (1 / r + 1 / r**2) * d / r
        return np.concatenate((y[4:8], force / m1, -force / m2))

    start = [-30, beta, 0, 0, speed, 0, 0, 0]
    run = solve_ivp(motion, (0, 60 / speed), start, method="DOP853",
                    rtol=1e-11, atol=1e-12, max_step=0.5 / speed)
    assert run.success
    v1, v2 = run.y[4:6, -1], run.y[6:8, -1]
    rel = v1 - v2
    return (np.arctan2(rel[1], rel[0]), np.arctan2(v1[1], v1[0]),
            0.5 * m2 * np.dot(v2, v2))


def lab_angle(theta, m1, m2):
    return np.arctan2(np.sin(theta), np.cos(theta) + m1 / m2)


# Straight-line integrals from their definitions.
for beta in (0.3, 1.0, 2.5):
    def potential(z):
        r = np.hypot(beta, z)
        return np.exp(-r) / r

    def transverse_force(z):
        r = np.hypot(beta, z)
        return beta * (1 + r) * np.exp(-r) / r**3
    line = 2 * quad(potential, 0, 50, epsabs=1e-11, limit=200)[0]
    impulse = 2 * quad(transverse_force, 0, 50, epsabs=1e-11, limit=200)[0]
    assert abs(line / (2 * k0(beta)) - 1) < 1e-7
    assert abs(impulse / (2 * k1(beta)) - 1) < 1e-7

# The transformed orbit integral and the coefficient of the next term.
for beta in (0.5, 1.0, 2.0):
    assert abs(fixed_limit_angle(beta, 1.5) - orbit_angle(beta, 1.5)) < 1e-7
    high = 200.0
    coefficient = (k1(beta) / high - orbit_angle(beta, high)) * high**2
    assert abs(coefficient / k1(2 * beta) - 1) < 0.02

# Weak and strong screening limits; tolerances cover the next small terms.
rutherford = 2 * np.arctan(1 / (2 * 1e4 * 0.01))
assert abs(orbit_angle(0.01, 1e4) / rutherford - 1) < 1e-3
far = np.sqrt(np.pi / 16) * np.exp(-8) / 20
assert abs(orbit_angle(8.0, 20.0) / far - 1) < 0.06

# The relative correction falls with b and never exceeds 1/(2 eps).
grid = np.geomspace(1e-3, 20, 400)
correction_shape = k1(2 * grid) / k1(grid)
assert np.all(np.diff(correction_shape) < 0)
assert np.all(correction_shape < 0.5)

# Laboratory angle and recoil energy for two different target masses.
for target_mass in (69.723, 14.007):
    _, psi, recoil = lab_collision(54.938, target_mass, 2000.0, 1.6)
    assert abs(psi * 2000 / k1(1.6) - 1) < 1e-3
    predicted = 54.938 / target_mass * k1(1.6)**2 / 2000
    assert abs(recoil / predicted - 1) < 2e-3

# Superposition for a screening function made of several exponentials.
zbl_sum = np.sum(ZBL_WEIGHTS * ZBL_RATES * k1(ZBL_RATES * 1.8))
assert abs(orbit_angle(1.8, 500.0, zbl) * 500 / zbl_sum - 1) < 2e-3

# Mn on Ga: energy and lattice data are rough typical inputs.
z_ion, z_ga, z_n = 25, 31, 7
m_ion, m_ga, m_n = 54.938, 69.723, 14.007
energy_lab = 200e3
b_nm = 0.020
density = 89.0
bond_nm = 0.195
thermal_nm = 0.006

bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
strength = z_ion * z_ga * coulomb
a_nm = bohr_nm / np.sqrt(z_ion**(2 / 3) + z_ga**(2 / 3))
energy_cm = energy_lab * m_ga / (m_ion + m_ga)
eps = energy_cm * a_nm / strength
beta = b_nm / a_nm
first = k1(beta) / eps
second = -k1(2 * beta) / eps**2
exact = orbit_angle(beta, eps)
closest_nm = a_nm * radius_from_s(beta, eps, yukawa)
psi_first = strength * k1(beta) / (energy_lab * a_nm)
recoil_first = m_ion / m_ga * (strength * k1(beta) / a_nm)**2 / energy_lab

# Check the example itself by following both atoms in time.
energy_scaled = energy_lab * a_nm / strength
theta_path, psi_path, recoil_path = lab_collision(
    m_ion, m_ga, energy_scaled, beta)
recoil_path *= strength / a_nm
assert abs(theta_path - exact) < 1e-7
assert abs(psi_path - lab_angle(exact, m_ion, m_ga)) < 1e-7

deg = np.degrees
print(f"Mn laboratory energy: {energy_lab/1e3:.0f} keV")
print(f"atomic numbers Mn, Ga, N: {z_ion}, {z_ga}, {z_n}")
print(f"masses Mn, Ga, N: {m_ion:.3f}, {m_ga:.3f}, {m_n:.3f} u")
print(f"impact parameter b: {b_nm:.3f} nm")
print(f"e^2/(4 pi eps0): {coulomb:.5f} eV nm")
print(f"Coulomb strength C: {strength:.1f} eV nm")
print(f"Bohr screening length a: {a_nm:.5f} nm")
print(f"centre-of-mass energy E: {energy_cm/1e3:.2f} keV")
print(f"reduced energy eps: {eps:.4f} (no unit)")
print(f"reduced impact parameter beta: {beta:.4f} (no unit)")
print(f"K1(beta): {k1(beta):.5f} (no unit)")
print(f"K1(2 beta): {k1(2*beta):.5f} (no unit)")
print(f"V(b)/E: {np.exp(-beta)/(eps*beta):.4f} (no unit)")
print(f"first-order CM angle: {first:.5f} rad")
print(f"first-order CM angle: {deg(first):.3f} deg")
print(f"second-order term: {deg(second):.3f} deg")
print(f"first plus second order: {deg(first+second):.3f} deg")
print(f"exact Yukawa CM angle: {deg(exact):.3f} deg")
print(f"first-order excess over exact: {100*(first/exact-1):.2f} %")
print(f"closest approach: {closest_nm:.5f} nm")
print(f"first-order laboratory angle: {deg(psi_first):.3f} deg")
print(f"exact Yukawa laboratory angle: {deg(psi_path):.3f} deg")
print(f"first-order Ga recoil energy: {recoil_first:.0f} eV")
print(f"exact Yukawa Ga recoil energy: {recoil_path:.0f} eV")

print("CM angles in deg: first order; two terms; exact Yukawa")
for distance in (0.010, 0.020, 0.030, 0.050):
    x = distance / a_nm
    one = k1(x) / eps
    two = one - k1(2 * x) / eps**2
    full = orbit_angle(x, eps)
    if distance >= b_nm:
        assert abs(two - full) < abs(one - full)
    print(f"b={distance:.3f} nm: {deg(one):.4f}; "
          f"{deg(two):.4f}; {deg(full):.4f}")

# Effects outside the isolated-pair Yukawa model.
a_zbl = 0.8854 * bohr_nm / (z_ion**0.23 + z_ga**0.23)
eps_zbl = energy_cm * a_zbl / strength
theta_zbl = orbit_angle(b_nm / a_zbl, eps_zbl, zbl)
theta_near = orbit_angle((b_nm - thermal_nm) / a_nm, eps)
theta_far = orbit_angle((b_nm + thermal_nm) / a_nm, eps)

a_neighbour = 0.8854 * bohr_nm / (z_ion**0.23 + z_n**0.23)
energy_neighbour = energy_lab * m_n / (m_ion + m_n)
eps_neighbour = energy_neighbour * a_neighbour / (z_ion * z_n * coulomb)
neighbour_b = bond_nm - b_nm
theta_neighbour = orbit_angle(neighbour_b / a_neighbour, eps_neighbour, zbl)
psi_neighbour = lab_angle(theta_neighbour, m_ion, m_n)

speed_si = np.sqrt(2 * energy_lab * const.e / (m_ion * const.atomic_mass))
speed_au = speed_si / (const.alpha * const.c)
electronic_au = (8 * np.pi * z_ion**(7 / 6) * z_ga * speed_au
                 / (z_ion**(2 / 3) + z_ga**(2 / 3))**1.5)
electronic_loss = electronic_au * hartree_ev * bohr_nm**2 * density**(2 / 3)
reduced_mass = m_ion * m_ga / (m_ion + m_ga) * const.atomic_mass
diffraction = const.hbar / (reduced_mass * speed_si * b_nm * 1e-9)

print(f"ZBL screening length: {a_zbl:.5f} nm")
print(f"exact ZBL CM angle: {deg(theta_zbl):.3f} deg")
print(f"ZBL change from exact Yukawa: {100*(theta_zbl/exact-1):.1f} %")
print(f"rough Ga thermal amplitude: {thermal_nm:.3f} nm")
print(f"exact Yukawa angle, b minus amplitude: {deg(theta_near):.2f} deg")
print(f"exact Yukawa angle, b plus amplitude: {deg(theta_far):.2f} deg")
print(f"rough Ga-N bond length: {bond_nm:.3f} nm")
print(f"distance of path from N neighbour: {neighbour_b:.3f} nm")
print(f"N-neighbour laboratory angle (ZBL): {deg(psi_neighbour):.4f} deg")
print(f"rough GaN atomic density: {density:.0f} nm^-3")
print(f"ion speed: {speed_si:.3e} m/s")
print(f"electronic loss per atom passed: {electronic_loss:.0f} eV")
print(f"electronic loss / ion energy: {100*electronic_loss/energy_lab:.3f} %")
print(f"diffraction angle hbar/(mu v b): {deg(diffraction):.5f} deg")
print("PASS")
```

Running it gives:

```
Mn laboratory energy: 200 keV
atomic numbers Mn, Ga, N: 25, 31, 7
masses Mn, Ga, N: 54.938, 69.723, 14.007 u
impact parameter b: 0.020 nm
e^2/(4 pi eps0): 1.43996 eV nm
Coulomb strength C: 1116.0 eV nm
Bohr screening length a: 0.01233 nm
centre-of-mass energy E: 111.86 keV
reduced energy eps: 1.2359 (no unit)
reduced impact parameter beta: 1.6220 (no unit)
K1(beta): 0.23332 (no unit)
K1(2 beta): 0.03004 (no unit)
V(b)/E: 0.0985 (no unit)
first-order CM angle: 0.18878 rad
first-order CM angle: 10.816 deg
second-order term: -1.127 deg
first plus second order: 9.690 deg
exact Yukawa CM angle: 9.796 deg
first-order excess over exact: 10.41 %
closest approach: 0.02093 nm
first-order laboratory angle: 6.049 deg
exact Yukawa laboratory angle: 5.480 deg
first-order Ga recoil energy: 1757 eV
exact Yukawa Ga recoil energy: 1438 eV
CM angles in deg: first order; two terms; exact Yukawa
b=0.010 nm: 39.1243; 30.3730; 31.4337
b=0.020 nm: 10.8162; 9.6895; 9.7961
b=0.030 nm: 3.7240; 3.5479; 3.5568
b=0.050 nm: 0.5434; 0.5383; 0.5383
ZBL screening length: 0.01090 nm
exact ZBL CM angle: 10.622 deg
ZBL change from exact Yukawa: 8.4 %
rough Ga thermal amplitude: 0.006 nm
exact Yukawa angle, b minus amplitude: 19.07 deg
exact Yukawa angle, b plus amplitude: 5.29 deg
rough Ga-N bond length: 0.195 nm
distance of path from N neighbour: 0.175 nm
N-neighbour laboratory angle (ZBL): 0.0032 deg
rough GaN atomic density: 89 nm^-3
ion speed: 8.382e+05 m/s
electronic loss per atom passed: 245 eV
electronic loss / ion energy: 0.123 %
diffraction angle hbar/(mu v b): 0.00706 deg
PASS
```
